# How Many Fast Neutrals Does an Ion Make in a Collisional Sheath?: verification in Python

```python
"""Fast neutrals made per positive charge crossing a collisional dc sheath.
Result under test: mean number N = s/lam (Poisson), where s is the sheath
width and lam the constant charge-exchange mean free path. With ion current
density J, voltage V, ion mass M (atomic units, e = 1, eps0 = 1/(4 pi)):
J = (1/4pi)(2/3)(5/3)^(3/2) sqrt(2 lam/(pi M)) V^(3/2) / s^(5/2),
potential drop from the edge phi = V (x/s)^(5/3).
The number of neutrals above an energy eps and the energy shares follow.
Ions start each flight at rest; the gas is cold; only charge exchange acts.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

# ---------- units and inputs (rough typical argon values) ----------
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
AU_CURRENT = sc.physical_constants["atomic unit of current"][0]
ANG = 1e-10
TORR = sc.atm / 760.0
pressure_mtorr, gas_temp = 100.0, 300.0
voltage, current_ma_cm2 = 300.0, 0.1
sigma_cx = 50.0          # charge exchange, square angstrom
mass_u = 39.95
mass = mass_u * sc.atomic_mass / sc.m_e
V_au = voltage / HARTREE_EV
J_au = current_ma_cm2 * 10.0 / (AU_CURRENT / BOHR**2)


def gas_density(p_mtorr, temp):
    """Gas density in m^-3."""
    return p_mtorr * 1e-3 * TORR / (sc.k * temp)


def free_path(p_mtorr, temp, sigma=sigma_cx):
    """Mean free path in bohr."""
    return 1.0 / (gas_density(p_mtorr, temp) * sigma * ANG**2) / BOHR


def sheath_width(lam):
    """Collisional sheath width in bohr from the local-drift law."""
    pref = (2 / 3) * (5 / 3)**1.5 / (4 * math.pi)
    return (pref * math.sqrt(2 * lam / (math.pi * mass))
            * V_au**1.5 / J_au)**0.4


def number_local(lam):
    return sheath_width(lam) / lam


def number_above(N, f):
    """Mean number of neutrals with energy above f*V."""
    def integrand(y):
        start = max(y**(5 / 3) - f, 0.0)**0.6
        return math.exp(-N * (y - start))
    return N * quad(integrand, f**0.6, 1.0, limit=200)[0]


def wall_ion_energy(N):
    """Mean ion energy at the wall divided by V."""
    return quad(lambda y: (5 / 3) * (1 - y)**(2 / 3) * math.exp(-N * y),
                0, 1)[0]


lam = free_path(pressure_mtorr, gas_temp)
s = sheath_width(lam)
N = s / lam
mm = BOHR * 1e3

# ---------- drift speed from mean flight length over mean flight time ----
mean_time = quad(lambda q: 2 * q * math.sqrt(2) * q * math.exp(-q * q),
                 0, 12)[0]          # unit field, mass, path; length = q^2
assert abs(1 / mean_time - math.sqrt(2 / math.pi)) < 1e-8

# ---------- sheath law against direct integration of Poisson's equation --
def poisson_rhs(x, y):
    field = y[0]
    speed = math.sqrt(2 * lam * field / (math.pi * mass))
    return [4 * math.pi * J_au / speed, field]


tiny_field = 1e-5 * V_au / s
sol = solve_ivp(poisson_rhs, (0, s), [tiny_field, 0.0], rtol=1e-8,
                atol=[1e-16, 1e-10])
assert sol.success
assert abs(sol.y[1, -1] / V_au - 1) < 1e-4
assert abs(sol.y[0, -1] / (5 * V_au / (3 * s)) - 1) < 1e-4


# ---------- Monte Carlo in time: lengths in s, energies in V, mass 1 ------
def follow_charges(N_mean, charges, dt, seed):
    rng = np.random.default_rng(seed)
    x = np.full(charges, 1e-6)
    v = np.zeros(charges)
    label = np.arange(charges)
    counts = np.zeros(charges, dtype=int)
    energies, places, wall = [], [], []
    acc = (5 / 3) * np.cbrt(x)**2
    for _ in range(40000):
        v_half = v + 0.5 * dt * acc
        dx = v_half * dt
        x = x + dx
        acc = (5 / 3) * np.cbrt(x)**2
        v = v_half + 0.5 * dt * acc
        inside = x < 1.0
        if not inside.all():
            wall.append(0.5 * v[~inside]**2)
            x, v, acc = x[inside], v[inside], acc[inside]
            dx, label = dx[inside], label[inside]
            if x.size == 0:
                break
        hit = rng.random(x.size) < -np.expm1(-N_mean * dx)
        if hit.any():
            energies.append(0.5 * v[hit]**2)
            places.append(x[hit])
            counts[label[hit]] += 1
            v[hit] = 0.0
    assert x.size == 0
    return (counts, np.concatenate(energies), np.concatenate(places),
            np.concatenate(wall))


n_charges = 10000
counts, energies, places, wall = follow_charges(N, n_charges, 0.002, 1)
assert abs(counts.mean() / N - 1) < 0.02
assert abs(counts.var() / N - 1) < 0.08
thresholds = [1.0, 10.0, 30.0, 100.0]
above = [number_above(N, e / voltage) for e in thresholds]
above_mc = [np.sum(energies > e / voltage) / n_charges for e in thresholds]
for formula, sampled in zip(above, above_mc):
    # 2 % for the finite time step, plus four standard errors
    assert abs(formula - sampled) < 0.02 * formula + 4 * math.sqrt(
        formula / n_charges)
W = wall_ion_energy(N)
assert abs(wall.mean() / W - 1) < 0.05
assert abs(energies.sum() / n_charges / (1 - W) - 1) < 0.02
W_series = 5 / (3 * N) * (1 - 2 / (3 * N))
assert abs(W_series / W - 1) < 0.01

sigma_nn = 20.0          # fast neutral on gas, rough, square angstrom
N_nn = N * sigma_nn / sigma_cx
uncollided = N / N_nn * (1 - math.exp(-N_nn))
uncollided_mc = np.exp(-N_nn * (1 - places)).sum() / n_charges
assert abs(uncollided_mc / uncollided - 1) < 0.04

# Poisson law where all low counts are well populated
N_test = 2.5
few = follow_charges(N_test, n_charges, 0.002, 2)[0]
p_zero_mc = np.mean(few == 0)
for k in range(7):
    p_k = math.exp(-N_test) * N_test**k / math.factorial(k)
    assert abs(np.mean(few == k) - p_k) < 0.02


# ---------- self-consistent kinetic sheath, no local-drift assumption ----
# xi = x/lam, psi = phi/phi0, phi0^(3/2) = 4 pi J lam^2 sqrt(M/2)
def kinetic_profile(xi_max=35.0, points=1100, rounds=35):
    t = np.linspace(0, xi_max**(1 / 3), points)
    xi = t**3
    h = np.diff(xi)
    middle = 0.5 * (xi[1:] + xi[:-1])
    i = np.arange(points)[:, None]
    j = np.arange(points - 1)[None, :]
    dist = np.maximum(xi[:, None] - middle[None, :], 0.0)
    # mean distance in the last cell, weighted by the slow-ion density
    dist = np.where(j == i - 1, h[None, :] / 3, dist)
    weight = np.where(j < i, 2 * h[None, :] * np.exp(-dist), 0.0)
    psi = 0.6 * (1.5 * math.sqrt(math.pi))**(2 / 3) * xi**(5 / 3)
    change = 1.0
    for _ in range(rounds):
        root = np.sqrt(np.maximum(psi[:, None] - psi[None, :], 0.0))
        dens = (weight / (root[:, :-1] + root[:, 1:] + 1e-30)).sum(axis=1)
        dens[1:] += np.exp(-xi[1:]) / np.sqrt(psi[1:])
        g = dens * 3 * t**2
        g[0] = g[1]
        slope = np.concatenate(
            ([0.0], np.cumsum(0.5 * (g[1:] + g[:-1]) * np.diff(t))))
        new = np.concatenate(
            ([0.0], np.cumsum(0.5 * (slope[1:] + slope[:-1]) * h)))
        mixed = psi**(1 / 3) * new**(2 / 3)
        change = np.max(np.abs(mixed[1:] / psi[1:] - 1))
        psi = mixed
    assert change < 1e-6
    return xi, psi


xi, psi = kinetic_profile()


def number_kinetic(path):
    phi0 = (4 * math.pi * J_au * path**2 * math.sqrt(mass / 2))**(2 / 3)
    target = V_au / phi0
    assert target < psi[-1]
    return float(np.interp(target, psi, xi))


# thin limit: collisionless Child law
psi_thin = float(np.interp(0.01, xi, psi))
assert abs(psi_thin / ((9 / 4)**(2 / 3) * 0.01**(4 / 3)) - 1) < 0.04
# thick limit: local-drift law, with an error that shrinks with thickness
gaps = []
for xi_k in (2.0, 8.0, 30.0):
    psi_k = float(np.interp(xi_k, xi, psi))
    xi_loc = (psi_k / (0.6 * (1.5 * math.sqrt(math.pi))**(2 / 3)))**0.6
    gaps.append(abs(xi_loc / xi_k - 1))
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 0.04
N_kin = number_kinetic(lam)
assert abs(N_kin / N - 1) < 0.10
lam_half = free_path(pressure_mtorr / 2, gas_temp)
lam_double = free_path(pressure_mtorr * 2, gas_temp)
N_half, N_double = number_local(lam_half), number_local(lam_double)
K_half, K_double = number_kinetic(lam_half), number_kinetic(lam_double)
kin_power = math.log(K_double / K_half) / math.log(4)
assert abs(kin_power - 0.8) < 0.08

# ---------- rough figures for neglected effects ----------
s_child = math.sqrt(math.sqrt(2 / mass) * V_au**1.5
                    / (9 * math.pi * J_au))
mean_neutral = voltage * (1 - W) / N
# cross section pi b^2/2; exchange coupling taken as exp(-kappa b) alone
ionization_ev = 15.8     # rough
kappa = math.sqrt(2 * ionization_ev / HARTREE_EV)
b_cx = math.sqrt(2 * sigma_cx / math.pi) * ANG / BOHR
sigma_ratio = (1 - 0.5 * math.log(10) / (kappa * b_cx))**2
N_sigma = number_local(free_path(pressure_mtorr, gas_temp,
                                 sigma_cx * sigma_ratio))
polarizability = 11.0    # rough, atomic units


def capture_sigma(lab_ev):
    """Point-polarization capture formula, square angstrom, equal masses.

    It leaves out the short-range repulsion, so at 1 eV and above it does
    not give the capture cross section of argon.
    """
    rel = 0.5 * lab_ev / HARTREE_EV
    return math.pi * math.sqrt(2 * polarizability / rel) * (BOHR / ANG)**2


sigma_iz, gamma_se = 2.5, 0.1   # rough: square angstrom, electrons per ion
extra_ions = gamma_se * gas_density(pressure_mtorr, gas_temp) \
    * sigma_iz * ANG**2 * s * BOHR
hot_temp = 400.0
N_hot = number_local(free_path(pressure_mtorr, hot_temp))
# The entry energy thins the space charge near the edge: 1.5 eV changes
# the kinetic width and N by about 5 %, far more than its energy share.
electron_temp = 3.0      # rough, eV
rate = N * current_ma_cm2 * 1e-3 / sc.e

# ---------- output ----------
print(f"Pressure: {pressure_mtorr:.0f} mTorr; gas: {gas_temp:.0f} K")
print(f"Sheath voltage: {voltage:.0f} V")
print(f"Ion current density: {current_ma_cm2:.2f} mA/cm2")
print(f"Ion mass: {mass_u:.2f} u")
print(f"Charge-exchange cross section: {sigma_cx:.0f} A^2")
print(f"Gas density: {gas_density(pressure_mtorr, gas_temp)*1e-6:.3e} cm^-3")
print(f"Mean free path: {lam*mm:.3f} mm = {lam*BOHR/ANG:.3e} A")
print(f"Sheath width, local drift: {s*mm:.2f} mm = {s*BOHR/ANG:.3e} A")
print(f"Fast neutrals per charge N: {N:.2f}")
print(f"Poisson standard deviation of N: {math.sqrt(N):.2f}")
print(f"Fraction crossing without collision: {math.exp(-N):.2e}")
print(f"Monte Carlo mean count: {counts.mean():.2f}")
print(f"Monte Carlo variance of count: {counts.var():.2f}")
for e, a, m in zip(thresholds, above, above_mc):
    print(f"Neutrals above {e:.0f} eV: {a:.3f} (Monte Carlo {m:.3f})")
print(f"Mean ion energy at wall: {W*voltage:.1f} eV")
print(f"Same, two-term series: {W_series*voltage:.1f} eV")
print(f"Same, Monte Carlo: {wall.mean()*voltage:.1f} eV")
print(f"Energy given to neutrals per charge: {(1-W)*voltage:.1f} eV")
print(f"Share of energy given to neutrals: {100*(1-W):.1f} %")
print(f"Mean energy per neutral at birth: {mean_neutral:.1f} eV")
print(f"Neutral production rate: {rate:.2e} cm^-2 s^-1")
print(f"Test case N={N_test}: uncollided fraction {math.exp(-N_test):.4f}"
      f" (Monte Carlo {p_zero_mc:.4f})")
print(f"N at half pressure: {N_half:.2f} (kinetic {K_half:.2f})")
print(f"N at double pressure: {N_double:.2f} (kinetic {K_double:.2f})")
print(f"Kinetic power of pressure: {kin_power:.3f}")
print(f"Kinetic N: {N_kin:.2f}; kinetic width: {N_kin*lam*mm:.2f} mm")
print(f"Local-law width error at 2, 8, 30 paths: "
      f"{100*gaps[0]:.1f}, {100*gaps[1]:.1f}, {100*gaps[2]:.1f} %")
print(f"Collisionless width: {s_child*mm:.2f} mm; N from it: "
      f"{s_child/lam:.2f}")
print(f"Ionization energy used (rough): {ionization_ev:.1f} eV")
print(f"Cross-section factor per tenfold energy: {sigma_ratio:.3f}")
print(f"N with cross section reduced by it: {N_sigma:.2f}")
print(f"Polarizability used (rough): {polarizability:.0f} a.u.")
print(f"Point-polarization formula at 1 eV, invalid for argon: {capture_sigma(1.0):.1f} A^2")
print(f"Point-polarization formula at 30 eV, invalid for argon: {capture_sigma(30.0):.1f} A^2")
print(f"Neutral-neutral cross section (rough): {sigma_nn:.0f} A^2")
print(f"Neutrals reaching wall uncollided: {uncollided:.2f}"
      f" (Monte Carlo {uncollided_mc:.2f})")
print(f"Ionization cross section (rough): {sigma_iz:.1f} A^2")
print(f"Secondary electrons per ion (rough): {gamma_se:.1f}")
print(f"Extra ions per ion, made directly by secondaries: {extra_ions:.3f}")
print(f"N with gas at {hot_temp:.0f} K: {N_hot:.2f}")
print(f"Gas thermal energy kT: {sc.k*gas_temp/sc.e:.4f} eV")
print(f"Electron temperature (rough): {electron_temp:.1f} eV")
print(f"Entry energy, half of it: {electron_temp/2:.1f} eV = "
      f"{100*electron_temp/2/voltage:.2f} % of sheath energy (effect on N is larger)")
print("all good")
```

Running it gives:

```
Pressure: 100 mTorr; gas: 300 K
Sheath voltage: 300 V
Ion current density: 0.10 mA/cm2
Ion mass: 39.95 u
Charge-exchange cross section: 50 A^2
Gas density: 3.219e+15 cm^-3
Mean free path: 0.621 mm = 6.213e+06 A
Sheath width, local drift: 5.29 mm = 5.295e+07 A
Fast neutrals per charge N: 8.52
Poisson standard deviation of N: 2.92
Fraction crossing without collision: 1.99e-04
Monte Carlo mean count: 8.44
Monte Carlo variance of count: 8.38
Neutrals above 1 eV: 7.946 (Monte Carlo 7.876)
Neutrals above 10 eV: 5.497 (Monte Carlo 5.449)
Neutrals above 30 eV: 2.879 (Monte Carlo 2.881)
Neutrals above 100 eV: 0.384 (Monte Carlo 0.388)
Mean ion energy at wall: 53.9 eV
Same, two-term series: 54.1 eV
Same, Monte Carlo: 54.5 eV
Energy given to neutrals per charge: 246.1 eV
Share of energy given to neutrals: 82.0 %
Mean energy per neutral at birth: 28.9 eV
Neutral production rate: 5.32e+15 cm^-2 s^-1
Test case N=2.5: uncollided fraction 0.0821 (Monte Carlo 0.0819)
N at half pressure: 4.89 (kinetic 4.34)
N at double pressure: 14.84 (kinetic 14.14)
Kinetic power of pressure: 0.851
Kinetic N: 7.89; kinetic width: 4.91 mm
Local-law width error at 2, 8, 30 paths: 22.1, 7.9, 2.6 %
Collisionless width: 6.70 mm; N from it: 10.79
Ionization energy used (rough): 15.8 eV
Cross-section factor per tenfold energy: 0.810
N with cross section reduced by it: 7.20
Polarizability used (rough): 11 a.u.
Point-polarization formula at 1 eV, invalid for argon: 30.4 A^2
Point-polarization formula at 30 eV, invalid for argon: 5.6 A^2
Neutral-neutral cross section (rough): 20 A^2
Neutrals reaching wall uncollided: 2.42 (Monte Carlo 2.39)
Ionization cross section (rough): 2.5 A^2
Secondary electrons per ion (rough): 0.1
Extra ions per ion, made directly by secondaries: 0.043
N with gas at 400 K: 6.77
Gas thermal energy kT: 0.0259 eV
Electron temperature (rough): 3.0 eV
Entry energy, half of it: 1.5 eV = 0.50 % of sheath energy (effect on N is larger)
all good
```
